**Band overlap in clusters of divalent atoms, with mercury as the example**

With rectangular bands of the correct second moment, the s–p gap of a cluster closes at mean coordination $12x^2$, or at about $N_c=[c/(1-x^2)]^3$ atoms. Here $x=2\Delta/(W_s+W_p)$, $\Delta$ is the atomic s–p separation, $W_s$ and $W_p$ are the bulk bandwidths, and $c=0.9(10/3)^{1/3}$ for fcc cuboctahedra. The program asserts the second moments and the coordination count on explicit clusters, and the closed size formula and its sensitivity against a numerical solution with the full count. It also asserts that s–p mixing never brings the gap of these clusters below the bare edge separation, and that near threshold the fcc crystal gap does not depend on the mixing. The mercury value $\Delta=5.92$ eV comes from an all-electron spin-free Dirac calculation and is asserted to agree within 0.4 eV with a core-potential calculation. The output gives a critical size of about 150 atoms, which moves to 68 or 478 when $\Delta$ is shifted by −0.3 or +0.3 eV. With mixing, the 309-atom cluster still has a gap of 0.15 eV, so the bare criterion marks the onset of overlap and not a sharp transition.

## Program and output

```python
"""Band-overlap criterion for clusters of divalent s^2 atoms, applied to mercury.

Result under test: with rectangular bands of exact second moment the s-p gap is
    E_g = Delta - (W_s + W_p)/2 * sqrt(Zmean/12),
which closes at Zmean = 12 x^2, x = 2 Delta/(W_s + W_p), or at about
    N_c = [c/(1 - x^2)]^3 atoms,  c = 0.9 (10/3)^(1/3), for fcc cuboctahedra.
Delta: atomic s-p separation; W_s, W_p: bulk band widths; Zmean: mean
coordination; t, sigma, pi, tau: sizes of the ss, pp-sigma, pp-pi, sp hoppings
(the ss matrix element is -t, sigma > 0, pi < 0).
Also tested: s-p mixing never reduces the gap below the bare edge separation,
and in the fcc crystal the threshold is unchanged by mixing.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh, block_diag
from scipy.optimize import brentq
from pyscf import gto, dft
from pyscf.dft import libxc

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
LIGHT_SPEED = 1.0 / const.alpha          # atomic units


# ---------- mercury atom: spin-free Dirac Kohn-Sham, radial Gaussians ----------
def mercury_levels(c):
    """6s and 6p Kohn-Sham levels (eV) for speed of light c (atomic units)."""
    charge = 80
    log_r = np.linspace(np.log(1e-6), np.log(60.0), 2500)
    r = np.exp(log_r)
    weight = r * (log_r[1] - log_r[0])
    channels = []
    # (l, number of Gaussians, number of filled radial shells)
    for l, size, filled in [(0, 30, 6), (1, 25, 4), (2, 19, 3), (3, 16, 1)]:
        exponent = 0.01 * 2.1 ** np.arange(size)
        P = r[:, None] ** (l + 1) * np.exp(-np.outer(r**2, exponent))
        P /= np.sqrt(weight @ P**2)
        radial = (l / r[:, None] - 2 * np.outer(r, exponent)) * P
        angular = np.sqrt(l * (l + 1)) * P / r[:, None]
        S = P.T @ (weight[:, None] * P)
        T = 0.5 * (radial.T @ (weight[:, None] * radial)
                   + angular.T @ (weight[:, None] * angular))
        metric = block_diag(S, T / (2 * c**2))
        channels.append((l, size, filled, P, radial, angular, T, metric))
    # Thomas-Fermi-like starting potential
    x = r * charge ** (1 / 3) / 0.8853
    potential = -((charge - 1) / (1 + 0.536 * x) ** 2 + 1) / r
    converged = False
    for _ in range(300):
        shell_density = np.zeros_like(r)
        levels = {}
        wv = (weight * potential)[:, None]
        for l, size, filled, P, radial, angular, T, metric in channels:
            V = P.T @ (wv * P)
            pVp = radial.T @ (wv * radial) + angular.T @ (wv * angular)
            H = np.block([[V, T], [T, pVp / (4 * c**2) - T]])
            energy, vector = eigh(H, metric)
            levels[l] = energy[size:]    # drop the negative-energy branch
            occupied = vector[:, size:size + filled]
            large, small = occupied[:size], occupied[size:]
            density = ((P @ large) ** 2 + ((radial @ small) ** 2
                       + (angular @ small) ** 2) / (4 * c**2))
            shell_density += 2 * (2 * l + 1) * density.sum(axis=1)
        inside = cumulative_trapezoid(shell_density * r, log_r, initial=0)
        inverse = cumulative_trapezoid(shell_density, log_r, initial=0)
        hartree = inside / r + inverse[-1] - inverse
        rho = shell_density / (4 * np.pi * r**2)
        v_xc = np.asarray(libxc.eval_xc("lda,vwn", rho)[1][0]).ravel()
        change = -charge / r + hartree + v_xc - potential
        if np.max(np.abs(r * change)) < 1e-5:
            converged = True
            break
        potential = potential + 0.3 * change
    assert converged
    assert abs(inside[-1] - charge) < 1e-3
    return levels[0][5] * HARTREE_EV, levels[1][4] * HARTREE_EV


e6s, e6p = mercury_levels(LIGHT_SPEED)
e6s_nr, e6p_nr = mercury_levels(100 * LIGHT_SPEED)
gap_atom, gap_atom_nr = e6p - e6s, e6p_nr - e6s_nr

# independent road: molecular code with a relativistic effective core potential
atom = gto.M(atom="Hg 0 0 0", basis="def2-tzvpp", ecp="def2-tzvpp", verbose=0)
mean_field = dft.RKS(atom)
mean_field.xc = "lda,vwn"
mean_field.kernel()
assert mean_field.converged
homo = atom.nelectron // 2 - 1
gap_ecp = (mean_field.mo_energy[homo + 1] - mean_field.mo_energy[homo]) * HARTREE_EV
# tolerance: finite molecular basis and a core potential not made for this functional
assert abs(gap_ecp - gap_atom) < 0.4
# relativity widens the separation, mainly by lowering 6s
assert gap_atom > gap_atom_nr + 0.5
assert e6s_nr - e6s > abs(e6p_nr - e6p)

# ---------- bulk width from the free-electron Fermi energy ----------
mass_density, molar_mass = 13.5, 200.6   # g/cm^3 (rough), g/mol
atom_density = mass_density / molar_mass * const.N_A * 1e6
k_fermi = (3 * np.pi**2 * 2 * atom_density) ** (1 / 3)
width = const.hbar**2 * k_fermi**2 / (2 * const.m_e) / const.e
t = width / 12
sigma = width / (np.sqrt(12) * 2 * np.sqrt(1 + 2 / 16))
pi_hop = -sigma / 4
tau = np.sqrt(t * sigma)


# ---------- counting formulas for cuboctahedra with n shells ----------
def atom_count(n):
    return (2 * n + 1) * (5 * n**2 + 5 * n + 3) / 3


def mean_coordination(n):
    return 12 - 12 * (3 * n**2 + 3 * n + 1) / atom_count(n)


surface_c = 0.9 * (10 / 3) ** (1 / 3)


def critical_size(delta):
    """Atoms at which the rectangular bands touch, from the exact count."""
    z_c = 12 * (delta / width) ** 2
    if z_c >= 12:
        return np.inf
    return atom_count(brentq(lambda n: mean_coordination(n) - z_c, 0, 1e7))


# ---------- explicit clusters ----------
def cluster_blocks(n):
    """Bond matrix and the ss, pp, sp Hamiltonian blocks (levels at zero)."""
    axis = np.arange(-n, n + 1)
    pts = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
    keep = (pts.sum(axis=1) % 2 == 0) & (np.abs(pts).sum(axis=1) <= 2 * n)
    pts = pts[keep]
    step = pts[None, :, :] - pts[:, None, :]
    bonds = ((step**2).sum(axis=2) == 2).astype(float)
    unit = step * bonds[:, :, None] / np.sqrt(2)
    size = len(pts)
    pp = (sigma - pi_hop) * np.einsum("ija,ijb->iajb", unit, unit)
    pp += pi_hop * bonds[:, None, :, None] * np.eye(3)[None, :, None, :]
    return (bonds, -t * bonds, pp.reshape(3 * size, 3 * size),
            tau * unit.reshape(size, 3 * size))


table = []
for n in range(1, 5):
    bonds, h_s, h_p, h_sp = cluster_blocks(n)
    size = len(bonds)
    z_mean = bonds.sum() / size
    assert size == round(atom_count(n))
    assert abs(z_mean - mean_coordination(n)) < 1e-10
    s_levels, p_levels = np.linalg.eigvalsh(h_s), np.linalg.eigvalsh(h_p)
    # second moments from the spectra against the two-hop path count
    assert abs(np.var(s_levels) - z_mean * t**2) < 1e-9
    assert abs(np.var(p_levels)
               - z_mean * (sigma**2 + 2 * pi_hop**2) / 3) < 1e-9
    bare_gap = gap_atom + p_levels[0] - s_levels[-1]
    full = np.block([[h_s, h_sp], [h_sp.T, h_p + gap_atom * np.eye(3 * size)]])
    mixed = np.linalg.eigvalsh(full)
    mixed_gap = mixed[size] - mixed[size - 1]
    assert mixed_gap >= bare_gap - 1e-9
    rectangle_gap = gap_atom - width * np.sqrt(z_mean / 12)
    if n >= 2:
        # tolerance: true bands are not rectangular, so edges agree only roughly
        assert abs(bare_gap - rectangle_gap) < 0.25 * (gap_atom - rectangle_gap)
    table.append((size, z_mean, rectangle_gap, bare_gap, mixed_gap,
                  s_levels[-1], p_levels[0]))
deficit = 1 - table[-1][1] / 12
assert abs(deficit - surface_c * table[-1][0] ** (-1 / 3)) < 0.02 * deficit

# ---------- fcc crystal ----------
lattice = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
mesh = np.arange(16) / 16                # contains the points X and L
fractions = np.array(np.meshgrid(mesh, mesh, mesh)).reshape(3, -1).T
k_points = fractions @ (2 * np.pi * np.linalg.inv(lattice).T)
neighbours = np.array([(i, j, k) for i in (-1, 0, 1) for j in (-1, 0, 1)
                       for k in (-1, 0, 1) if i * i + j * j + k * k == 2], float)
unit_bonds = neighbours / np.sqrt(2)
phase = np.exp(1j * k_points @ neighbours.T)
pp_bond = ((sigma - pi_hop) * np.einsum("ra,rb->rab", unit_bonds, unit_bonds)
           + pi_hop * np.eye(3))


def crystal_gap(delta, sp_hop):
    """Bottom of the second band minus top of the first (negative: overlap)."""
    H = np.zeros((len(k_points), 4, 4), complex)
    H[:, 0, 0] = -t * phase.sum(axis=1)
    H[:, 1:, 1:] = np.einsum("kr,rab->kab", phase, pp_bond) + delta * np.eye(3)
    H[:, 0, 1:] = sp_hop * phase @ unit_bonds
    H[:, 1:, 0] = H[:, 0, 1:].conj()
    bands = np.linalg.eigvalsh(H)
    return bands[:, 1].min() - bands[:, 0].max()


s_top = (-t * phase.sum(axis=1)).real.max()
p_bottom = np.linalg.eigvalsh(np.einsum("kr,rab->kab", phase, pp_bond)).min()
assert abs(s_top - 4 * t) < 1e-9
assert abs(p_bottom + 4 * (sigma - pi_hop)) < 1e-9
threshold = 4 * t + 4 * (sigma - pi_hop)
for offset in (-0.2 * t, 0.2 * t):
    for sp_hop in (0.5 * tau, tau, 1.5 * tau):
        assert abs(crystal_gap(threshold + offset, sp_hop) - offset) < 1e-8
# cluster edges move outward with size and stay inside the bulk edges
s_edges = [row[5] for row in table] + [s_top]
p_edges = [row[6] for row in table] + [p_bottom]
assert np.all(np.diff(s_edges) > -1e-9) and np.all(np.diff(p_edges) < 1e-9)
bulk_gap_mixed = crystal_gap(gap_atom, tau)
assert bulk_gap_mixed < 0

# ---------- critical size of mercury ----------
x = gap_atom / width
assert x < 1
size_exact = critical_size(gap_atom)
size_formula = (surface_c / (1 - x**2)) ** 3
# tolerance: the closed form keeps only the leading surface term
assert abs(size_formula / size_exact - 1) < 0.12
h = 1e-4
slope_exact = (np.log(critical_size(gap_atom * (1 + h)))
               - np.log(critical_size(gap_atom * (1 - h)))) / (2 * h)
slope_formula = 6 * x**2 / (1 - x**2)
assert abs(slope_formula / slope_exact - 1) < 0.12

print("MERCURY ATOM (LDA Kohn-Sham levels)")
print(f"6s level, relativistic: {e6s:.3f} eV")
print(f"6p level, relativistic: {e6p:.3f} eV")
print(f"Delta, relativistic: {gap_atom:.3f} eV")
print(f"Delta, effective core potential check: {gap_ecp:.3f} eV")
print(f"6s level, speed of light x 100: {e6s_nr:.3f} eV")
print(f"6p level, speed of light x 100: {e6p_nr:.3f} eV")
print(f"Delta, speed of light x 100: {gap_atom_nr:.3f} eV")
print("BULK PARAMETERS")
print(f"rough mass density: {mass_density:.1f} g/cm^3")
print(f"molar mass: {molar_mass:.1f} g/mol")
print(f"atom density: {atom_density * 1e-30:.5f} per cubic angstrom")
print(f"Fermi wavenumber: {k_fermi * 1e-10:.4f} per angstrom")
print(f"band width W_s = W_p: {width:.3f} eV")
print(f"hopping t: {t:.4f} eV")
print(f"hopping sigma: {sigma:.4f} eV")
print(f"hopping pi: {pi_hop:.4f} eV")
print(f"hopping tau: {tau:.4f} eV")
print(f"crystal s top above s level: {s_top:.3f} eV")
print(f"crystal p bottom relative to p level: {p_bottom:.3f} eV")
print(f"crystal threshold for Delta: {threshold:.3f} eV")
print(f"crystal gap without mixing: {gap_atom - threshold:.3f} eV")
print(f"crystal gap with mixing: {bulk_gap_mixed:.3f} eV")
print("CLUSTERS: atoms, mean coordination, then gaps in eV:")
print("rectangular bands, true bare edges, with s-p mixing")
for row in table:
    print(f"{row[0]:4d} {row[1]:7.3f} {row[2]:8.3f} {row[3]:8.3f} {row[4]:8.3f}")
print("CRITICAL SIZE")
print(f"surface coefficient c: {surface_c:.4f}")
print(f"ratio x = Delta/W: {x:.4f}")
print(f"critical mean coordination: {12 * x**2:.3f}")
print(f"critical size, exact count: {size_exact:.1f} atoms")
print(f"critical size, closed formula: {size_formula:.1f} atoms")
print(f"d ln N_c / d ln Delta, exact count: {slope_exact:.2f}")
print(f"d ln N_c / d ln Delta, formula: {slope_formula:.2f}")
print(f"critical size, Delta - 0.3 eV: {critical_size(gap_atom - 0.3):.1f} atoms")
print(f"critical size, Delta + 0.3 eV: {critical_size(gap_atom + 0.3):.1f} atoms")
print(f"critical size, light speed x 100: {critical_size(gap_atom_nr):.1f} atoms")
print("all assertions hold")
```

Printed output:

```
MERCURY ATOM (LDA Kohn-Sham levels)
6s level, relativistic: -7.125 eV
6p level, relativistic: -1.207 eV
Delta, relativistic: 5.918 eV
Delta, effective core potential check: 5.953 eV
6s level, speed of light x 100: -5.582 eV
6p level, speed of light x 100: -1.481 eV
Delta, speed of light x 100: 4.101 eV
BULK PARAMETERS
rough mass density: 13.5 g/cm^3
molar mass: 200.6 g/mol
atom density: 0.04053 per cubic angstrom
Fermi wavenumber: 1.3389 per angstrom
band width W_s = W_p: 6.830 eV
hopping t: 0.5691 eV
hopping sigma: 0.9294 eV
hopping pi: -0.2323 eV
hopping tau: 0.7273 eV
crystal s top above s level: 2.277 eV
crystal p bottom relative to p level: -4.647 eV
crystal threshold for Delta: 6.923 eV
crystal gap without mixing: -1.005 eV
crystal gap with mixing: -1.005 eV
CLUSTERS: atoms, mean coordination, then gaps in eV:
rectangular bands, true bare edges, with s-p mixing
  13   5.538    1.279    2.136    2.630
  55   7.855    0.393    0.688    1.309
 147   8.980    0.011    0.015    0.519
 309   9.631   -0.200   -0.336    0.149
CRITICAL SIZE
surface coefficient c: 1.3444
ratio x = Delta/W: 0.8666
critical mean coordination: 9.012
critical size, exact count: 151.9 atoms
critical size, closed formula: 157.3 atoms
d ln N_c / d ln Delta, exact count: 18.53
d ln N_c / d ln Delta, formula: 18.09
critical size, Delta - 0.3 eV: 67.7 atoms
critical size, Delta + 0.3 eV: 478.4 atoms
critical size, light speed x 100: 7.1 atoms
all assertions hold
```
